# Critical Thickness for Uniform Polarization in a Ferroelectric Film with Imperfect Electrodes

## Definitions and conventions

A ferroelectric film occupies $0<z<d$. Metal 1 lies at $z<0$ and metal 2 at $z>d$. The soft-mode polarization $P$ points along $z$, positive toward metal 2. The remaining dielectric response along $z$ is the background permittivity $\varepsilon_b$, so

$$D=\varepsilon_bE+P .$$

The Landau energy density is

$$f(P)=\tfrac12aP^2+\tfrac14bP^4,\qquad a<0,\quad b>0,$$

and its bulk minimum at zero field is $P_0=\sqrt{|a|/b}$. Coefficients quoted for the form $\alpha P^2+\beta P^4$ convert as $a=2\alpha$, $b=4\beta$. For a film clamped to a substrate, $a$ and $b$ are the coefficients at that fixed strain.

Metal $i$ has permittivity $\varepsilon_i$ and Thomas-Fermi screening length $\lambda_i$. All permittivities are absolute in the formulas. The electrodes enter through

$$\Lambda=\frac{\lambda_1}{\varepsilon_1}+\frac{\lambda_2}{\varepsilon_2},\qquad S=d+\varepsilon_b\Lambda .$$

The assumptions are linear screening, no free charge in the film, no surface energy (so $dP/dz=0$ at both faces), and no contact-potential offset between the metals. The section on switching and the last section treat a contact offset, and the last section also considers nonlinear screening. The section on domains drops the further assumption that $P$ is uniform in the film plane.

## Energy of one electrode

Let $s$ be the distance into a metal and $D_0$ the displacement at its surface. The free charge density has magnitude $|dD/ds|$. The field energy and the energy needed to compress or dilute the electron gas add to

$$W_i=\frac1{2\varepsilon_i}\int_0^\infty\left[D^2+\lambda_i^2\left(\frac{dD}{ds}\right)^2\right]ds .$$

Minimizing at fixed $D_0$ gives $\lambda_i^2D''=D$. The solution that vanishes deep in the metal is $D=D_0e^{-s/\lambda_i}$. Both terms in the bracket then equal $D_0^2e^{-2s/\lambda_i}$, and therefore

$$W_i=\frac{D_0^2}{2\varepsilon_i}\,2\int_0^\infty e^{-2s/\lambda_i}ds=\frac{\lambda_i}{2\varepsilon_i}D_0^2 .$$

Half of this is field energy and half belongs to the electron gas. The potential drop in the metal is $\int D\,ds/\varepsilon_i=D_0\lambda_i/\varepsilon_i$.

## Film and electrodes together

Without free charge in the film, $D$ is the same throughout it and at both metal surfaces. The energy per area at applied voltage $V$, including the work of the source, is

$$G=d\left[f(P)+\frac{(D-P)^2}{2\varepsilon_b}\right]+\frac{\Lambda D^2}{2}-VD .$$

Charge can flow between the metals, so $G$ is minimized over $D$. Since $(D-P)/\varepsilon_b=E$, this gives

$$Ed+\Lambda D=V .$$

For a short circuit, $V=0$, insert $E=(D-P)/\varepsilon_b$ and multiply by $\varepsilon_b$: $D(d+\varepsilon_b\Lambda)=Pd$. Hence

$$D=\frac{d}{S}P,\qquad E=-\frac{\Lambda D}{d}=-\frac{\Lambda}{S}P .$$

The field opposes the polarization. It vanishes for perfect screening, $\Lambda\to0$.

To eliminate $D$ from the energy, use $D-P=-\varepsilon_b\Lambda P/S$. The electrostatic and screening part becomes

$$\frac{d\,\varepsilon_b\Lambda^2P^2}{2S^2}+\frac{\Lambda d^2P^2}{2S^2}
=\frac{\Lambda d(\varepsilon_b\Lambda+d)}{2S^2}P^2=\frac{\Lambda d}{2S}P^2 .$$

Thus

$$\frac Gd=\frac12AP^2+\frac14bP^4,\qquad A=a+\frac{\Lambda}{d+\varepsilon_b\Lambda}. \tag{1}$$

Incomplete screening raises the quadratic coefficient, by more in a thinner film.

## Critical thickness and polarization

Because $b>0$, a nonzero minimum of (1) exists when $A<0$. Setting $A=0$ gives $d_c+\varepsilon_b\Lambda=\Lambda/|a|$, or

$$\boxed{d_c=\Lambda\left(\frac1{|a|}-\varepsilon_b\right)},\qquad \varepsilon_b|a|<1. \tag{2}$$

For $d>d_c$, the condition $AP+bP^3=0$ gives $P_s^2=-A/b$. Writing $|a|=bP_0^2$,

$$P_s^2=P_0^2\left(1-\frac{\Lambda}{|a|S}\right)=P_0^2\,\frac{S-\Lambda/|a|}{S}.$$

Since $\Lambda/|a|=d_c+\varepsilon_b\Lambda$, the numerator is $d-d_c$:

$$P_s=P_0\sqrt{\frac{d-d_c}{d+\varepsilon_b\Lambda}} . \tag{3}$$

Just above $d_c$, where $S\simeq\Lambda/|a|$, this becomes $P_s\simeq P_0\sqrt{|a|(d-d_c)/\Lambda}$, a continuous square-root onset. In a thick film, $P_s\simeq P_0[1-\Lambda/(2|a|d)]$, so the loss falls as $1/d$.

If $\varepsilon_b|a|\ge1$, then $A<0$ for every $d>0$ and (2) supplies no positive critical thickness. The background response alone then limits the depolarizing field enough to leave the nonpolar film unstable.

**Is a uniform profile justified?** Let $P$ vary with $z$. At fixed $D$, the local energy $f(P)+(D-P)^2/(2\varepsilon_b)$ has second derivative $a+1/\varepsilon_b+3bP^2$. For $\varepsilon_b|a|<1$ this is positive at every $P$, so the local energy is convex. Replacing $P(z)$ by its average cannot raise a convex energy, and it removes any positive gradient energy. The uniform profile is therefore the minimum among profiles that depend on $z$ alone. This argument does not cover variation in the film plane.

## Switching voltage and energy barrier

Minimizing $G$ over $P$ gives $E=aP+bP^3$. Substitute $D=\varepsilon_bE+P$ into $V=Ed+\Lambda D$:

$$V=SE+\Lambda P=S(AP+bP^3). \tag{4}$$

A uniform polar state loses stability where $dV/dP=0$, at $P^2=|A|/(3b)$. There

$$V_c=S\,\frac{2|A|}{3}\sqrt{\frac{|A|}{3b}}
=\frac{2}{3\sqrt3}\,|a|P_0\,\frac{(d-d_c)^{3/2}}{(d+\varepsilon_b\Lambda)^{1/2}}, \tag{5}$$

where the last step uses $|A|=|a|(d-d_c)/S$. If the film stays uniform while it reverses, the short-circuit energy barrier per area is

$$G(0)-G(P_s)=\frac{d|A|^2}{2b}-\frac{d|A|^2}{4b}=\frac{dA^2}{4b}.$$

Equation (4) also shows the effect of an uncompensated offset $V$. At $d=d_c$, $A=0$ and

$$P=\left[\frac{V}{b(d_c+\varepsilon_b\Lambda)}\right]^{1/3}.$$

The polarization no longer disappears there. Two states that are stable against uniform changes of $P$ exist when $d>d_c$ and $|V|<V_c$.

## Worked example

The parameters are round values in the rough regime of compressively strained BaTiO$_3$ between SrRuO$_3$ and a conducting manganite: $|a|=7.0\times10^8$ m/F at 300 K, $P_0=30$ μC/cm², relative $\varepsilon_b=7$, electrode relative permittivities of 8, and screening lengths of 0.04 and 0.08 nm. The quartic coefficient is $b=|a|/P_0^2=7.78\times10^9$ J m⁵/C⁴. It follows from the chosen $|a|$ and $P_0$ in a fourth-order model and is not a measured property of BaTiO$_3$. A sixth-order description of the strained material can have a small or even negative $b$.

The electrode contributions are

$$\varepsilon_0\Lambda=\frac{0.04}{8}+\frac{0.08}{8}=0.0150\ \text{nm}.$$

With $1/(\varepsilon_0|a|)=161.34$,

$$d_c=0.0150(161.34-7)=2.32\ \text{nm}.$$

This is about 5.8 cells of height 0.4 nm, so a continuum description is being used near its limit. A numerical stability calculation, with $D(z)$ resolved in both metals and $P(z)$ free in the film, finds that the lowest curvature of the energy at $P=0$ changes sign at 2.32 nm as well.

For a 3.0 nm film, $S=3.0+7(0.0150)=3.105$ nm and

$$P_s=30\sqrt{\frac{3.0-2.315}{3.105}}=14.1\ \text{μC/cm}^2,$$

or 47% of $P_0$. The surface charge density is $D=P_sd/S=13.6$ μC/cm², and the depolarizing field is 0.77 MV/cm. That is below the rough breakdown scale of several MV/cm for thin oxide films.

Equation (5) gives a switching voltage of 26 mV. A read voltage above this value would disturb one of the states in the uniform model. The energy barrier for uniform reversal is 2.3 mJ/m². A 5 nm square patch that reversed uniformly, with no boundary energy, would face 13.9 $k_BT$ at 300 K, a Boltzmann factor of about $10^{-6}$. Reversal through a laterally nonuniform state can cost much less, as the section on domains indicates, so this barrier is an upper estimate. It is a warning about thermal reversal, not a retention-time prediction.

## Tunnel readout

For $P$ toward metal 2, the potential relative to each metal's interior is $-D\lambda_1/\varepsilon_1$ at $z=0$ and $+D\lambda_2/\varepsilon_2$ at $z=d$. An electron has charge $-e$, so a barrier of mean height $U_b$ without polarization has end values

$$U_0=U_b+\frac{eD\lambda_1}{\varepsilon_1},\qquad
U_d=U_b-\frac{eD\lambda_2}{\varepsilon_2}.$$

Reversing $P$ changes both signs. The mean barrier changes by $eD|\lambda_2/\varepsilon_2-\lambda_1/\varepsilon_1|$. For equal electrodes, reversal merely mirrors the barrier and leaves the transmission exponent unchanged, so this mechanism gives no contrast.

For a linear barrier, the semiclassical exponent at the Fermi energy and normal incidence is

$$\eta=\frac{2\sqrt{2m}}{\hbar}\int_0^d\sqrt{U(z)}\,dz
=\frac{4\sqrt{2m}\,d}{3\hbar}\,\frac{U_d^{3/2}-U_0^{3/2}}{U_d-U_0}.$$

The second form follows from $dz=d\,dU/(U_d-U_0)$. Take $U_b=0.60$ eV and the free-electron mass. The ends are 0.677 and 0.446 eV for $P$ toward metal 2, and 0.523 and 0.754 eV for the reverse state. The exponents are 22.99 and 24.53, giving a ratio of 4.6 between the exponential factors $e^{-\eta}$. The full transmission also contains prefactors that depend on the electrodes, and a current ratio would require integration over energy and angle.

## Domains below the uniform threshold

Add a gradient energy $\frac12g(\partial P/\partial x)^2$ and consider $P=p\cos kx$, uniform in $z$. Write the potential as $\phi(z)\cos kx$. With in-plane permittivity $\varepsilon_x$, charge neutrality inside the film requires $\phi''=q^2\phi$, where $q=k\sqrt{\varepsilon_x/\varepsilon_b}$. In metal $i$ the decay rate is $\sqrt{k^2+1/\lambda_i^2}$. Define

$$y_i=\varepsilon_i\sqrt{k^2+\lambda_i^{-2}},\quad t=\varepsilon_bq,\quad u=t\coth qd,\quad v=\frac{t}{\sinh qd}.$$

In the film,

$$\phi(z)=\frac{\phi_0\sinh q(d-z)+\phi_d\sinh qz}{\sinh qd}.$$

Continuity of $D_z=-\varepsilon_b\phi'+p$ at the two faces gives

$$(y_1+u)\phi_0-v\phi_d=-p,\qquad -v\phi_0+(y_2+u)\phi_d=p .$$

Since $u^2-v^2=t^2$, the determinant is $\Delta=y_1y_2+(y_1+y_2)u+t^2$. Solving,

$$\phi_0=-p\frac{y_2+u-v}{\Delta},\qquad \phi_d=p\frac{y_1+u-v}{\Delta}.$$

The $z$-averaged field amplitude is $-(\phi_d-\phi_0)/d=-N(k)p$. Using $u-v=t\tanh(qd/2)$,

$$N(k)=\frac{y_1+y_2+2t\tanh(qd/2)}{d\,[y_1y_2+(y_1+y_2)t\coth qd+t^2]} . \tag{6}$$

As $k\to0$, $t\coth qd\to\varepsilon_b/d$ while $t^2$ and $t\tanh(qd/2)$ vanish. Dividing by $y_1y_2$ recovers $N(0)=\Lambda/S$.

The nonpolar film has stiffness $a+N(k)+gk^2$ against this modulation. Let $M(d)=\min_k[N(k)+gk^2]$. Instability begins at $M=|a|$. About the uniform polar state, the Landau curvature is $a+3bP_s^2$, and $bP_s^2=|a|-N(0)$. Stability against the modulation therefore requires

$$2|a|-3N(0)+M(d)>0 .$$

With $g=10^{-10}$ J m³/C² and relative $\varepsilon_x=100$, the nonpolar film becomes unstable at 2.25 nm, with a period of 10.2 nm. This is below $d_c=2.32$ nm, so loss of uniform polarization need not mean loss of local polarization. The uniform state is unstable to the same modulation until $d$ exceeds 2.35 nm.

Allowing the modulation to vary along $z$ can only lower its stiffness. Within this model, 2.25 nm is thus an upper bound on the thickness at which modulated order first appears, and 2.35 nm is a lower bound on the thickness needed for local stability of the uniform state. These bounds are not tight: letting $p$ vary along $z$ with the same $g$ moves them to roughly 2.1 and 2.45 nm and roughly halves the period. They also depend strongly on $g$ and $\varepsilon_x$. A smaller $g$ or a larger $\varepsilon_x$ widens the gap, and $g=2\times10^{-11}$ J m³/C² gives 1.9 and 2.5 nm even for a $z$-uniform modulation. Neither number decides which state has the lower energy in the 3 nm film, and for that smaller $g$ a domain state lies below the uniform one. At that thickness $P=0$ is also unstable to modulation, so a laterally wide film can reverse over a barrier lower than the uniform value $dA^2/(4b)$.

## Use for real junctions

A film a few nanometres thick and a polarization of tens of μC/cm² are representative of strained BaTiO$_3$ tunnel junctions. The following changes are each made with the other parameters fixed.

- **Contact offset.** Dissimilar electrodes generally break the zero-offset assumption. An offset of 0.10 V leaves 17 μC/cm² at $d_c$ and raises the thickness needed for two uniform states to 4.19 nm. The 3 nm example is therefore a two-state memory only if the offset is compensated to within 26 mV. Both figures refer to uniform changes of $P$ and are necessary conditions only. Lateral modulation destabilizes the weaker state at a smaller offset, by an amount that grows as $g$ decreases.
- **Temperature.** With $da/dT=7\times10^5$ m/(F K), operation at 358 K with $b$ held fixed raises $d_c$ to 2.46 nm and lowers $P_s$ at 3 nm to 12.1 μC/cm².
- **Sixth-order energy.** With $b$ fixed, adding $cP^6/6$ with $c=5\times10^{10}$ J m⁹/C⁶ lowers $P_s$ from 14.1 to 13.3 μC/cm², but it also lowers the bulk polarization from 30 to 25 μC/cm². If $b$ is instead reduced to $3.28\times10^9$ J m⁵/C⁴ to keep the bulk value at 30 μC/cm², $P_s$ rises to 17.8 μC/cm². Neither choice moves $d_c$ in (2), because the added term contributes no curvature at $P=0$. If $b$ is negative at the fixed strain, however, the transition is discontinuous and a uniform polar state survives somewhat below $d_c$.
- **Interface screening.** At fixed $a$ and $\varepsilon_b$, $d_c$ is proportional to $\Lambda$. A change of 0.001 nm in $\varepsilon_0\Lambda$ moves $d_c$ by 0.15 nm. The density of an electron at the Fermi energy decays into a 0.60 eV barrier over $\hbar/(2\sqrt{2mU_b})\simeq0.13$ nm, which exceeds both chosen screening lengths. Those lengths must therefore be treated as effective interface parameters, not bulk metal properties.

Linear screening is doubtful at finite $P$. The peak induced carrier densities, $D/(e\lambda_i)$, are $2.1\times10^{22}$ and $1.1\times10^{22}$ cm⁻³, comparable with or above a rough metallic density of $10^{22}$ cm⁻³. A metal cannot be depleted of more carriers than it contains, so the finite-polarization results, including the readout ratio, are rough estimates.

Nonlinear screening can also change the transition itself. Unequal electrodes permit an additional term $\gamma P^3/3$ in $G/d$, and nonlinear screening also changes the quartic coefficient from $b$ to an effective value $b'$. Different screening lengths alone need not produce the cubic term: in a free-electron Thomas-Fermi model with carriers of one sign, $\gamma$ vanishes when the product of permittivity and carrier density is the same in both metals. To this order in $P$, and for $b'>0$ and $\gamma\ne0$, nonzero stationary states satisfy $A+\gamma P+b'P^2=0$ and survive up to $A=\gamma^2/(4b')>0$, which corresponds to a film thinner than $d_c$. Equation (2) still locates the change in stability of $P=0$ against uniform polarization, but it is the disappearance thickness only when the transition is continuous.

The main values are given in the numerical output below.

## Numbers as computed

```
input |a| at 300 K: 7.00e+08 m/F
input bulk P0: 30.0 uC/cm2
quartic coefficient b: 7.778e+09 J m^5/C^4
input relative eps_b, eps_x: 7, 100
input gradient coefficient g: 1.0e-10 J m^3/C^2
input screening lengths 1, 2: 0.04, 0.08 nm
input electrode relative permittivities: 8, 8
eps0*Lambda, electrodes 1, 2, sum: 0.0050, 0.0100, 0.0150 nm
1/(eps0 |a|): 161.34 (dimensionless)
eps_b |a|: 0.0434 (dimensionless)
critical thickness, formula: 2.3152 nm
critical thickness, resolved electrodes: 2.3159 nm
critical thickness in 0.4 nm cells: 5.79
input film thickness: 3.0 nm
film polarization, formula: 14.089 uC/cm2
film polarization, resolved electrodes: 14.082 uC/cm2
fraction of bulk polarization: 0.4696
electrode charge density D: 13.613 uC/cm2
depolarizing field magnitude: 0.769 MV/cm
uniform switching voltage: 26.00 mV
uniform energy barrier, formula: 2.299 mJ/m2
uniform energy barrier, numerical: 2.294 mJ/m2
barrier of 5 nm square patch at 300 K: 13.9 kT
length for P variation along z: 0.080 nm
modulation instability thickness: 2.2514 nm
modulation period there: 10.22 nm
uniform state resists modulation above: 2.3463 nm
input contact offset: 0.10 V
P at critical thickness with offset: 17.45 uC/cm2
two states with offset need d above: 4.188 nm
input da/dT: 7.0e+05 m/(F K)
critical thickness at 358 K: 2.4642 nm
film polarization at 358 K: 12.096 uC/cm2
input sixth-order coefficient c: 5.0e+10 J m^9/C^6
film polarization with sixth-order term: 13.346 uC/cm2
induced density at metal 1: 2.12e+22 cm^-3
induced density at metal 2: 1.06e+22 cm^-3
input mean tunnel barrier: 0.60 eV
barrier ends, P toward metal 2: 0.6769, 0.4463 eV
barrier ends, P toward metal 1: 0.5231, 0.7537 eV
mean barrier change on reversal: 0.0769 eV
tunnel exponents, P toward 2, toward 1: 22.994, 24.528
transmission factor, P toward metal 2: 1.03e-10
transmission ratio of the two states: 4.63
electron density decay length in film: 0.126 nm
```
